# Electric Splitting of NV Resonances and the Lineshape from Random Charges

## 1. Definitions and conventions

The system is the spin-1 ground state of a nitrogen-vacancy (NV) centre with a \(^{14}\)N nucleus of spin \(I=1\). The symmetry axis is \(z\), and \(x\) lies in a mirror plane of the centre. States are written \(|m_s,m_I\rangle\). All energies are divided by \(h\) and are therefore frequencies.

The transverse electric field has magnitude \(E_\perp\) and azimuth \(\phi\), so \(E_x+iE_y=E_\perp e^{i\phi}\). It acts through the frequency

\[
\Pi=k_\perp E_\perp ,\qquad k_\perp=17\ \mathrm{Hz/(V/cm)} .
\]

The quantity 17 Hz cm/V is thus a susceptibility, not a field strength. It is taken here to multiply the macroscopic field inside the crystal. If a quoted value refers instead to a local field with the Lorentz factor \((\varepsilon+2)/3\), it must be converted first; for \(\varepsilon=6\) the factor is 2.67, and it changes a density inferred below by \(2.67^{3/2}\approx4.4\).

There is no static magnetic field and no strain. The Hamiltonian is

\[
\begin{aligned}
H={}&(D+k_\parallel E_z)S_z^2+A S_zI_z+A_\perp(S_xI_x+S_yI_y)+QI_z^2\\
&+k_\perp\left[-E_x(S_x^2-S_y^2)+E_y(S_xS_y+S_yS_x)\right].
\end{aligned}
\]

Here \(D\) is the zero-field splitting, \(A\) and \(A_\perp\) are the axial and transverse hyperfine constants, and \(Q\) is the quadrupole constant. We take \(|A|,|A_\perp|,|Q|,\Pi\ll D\).

The result for the levels is as follows. In weak fields the \(m_s=\pm1\) levels with \(m_I=0\) split by \(2\Pi\), linearly from zero. Those with \(m_I=\pm1\) have no linear splitting; their response starts at order \(\Pi^2/|A|\). They too become linear once \(\Pi\gg|A|\), so the distinction belongs to the regime \(\Pi\ll|A|\).

## 2. Levels for axial hyperfine coupling

Let \(S_\pm=S_x\pm iS_y\). Squaring gives \(S_\pm^2=S_x^2-S_y^2\pm i(S_xS_y+S_yS_x)\), and hence

\[
S_x^2-S_y^2=\frac{S_+^2+S_-^2}{2},\qquad
S_xS_y+S_yS_x=\frac{S_+^2-S_-^2}{2i}.
\]

For spin 1, \(S_+|-1\rangle=\sqrt2|0\rangle\) and \(S_+|0\rangle=\sqrt2|+1\rangle\), so \(\langle+1|S_+^2|-1\rangle=2\). The electric matrix element is

\[
\langle+1|H|-1\rangle=k_\perp\left(-E_x+\frac{E_y}{i}\right)=-\Pi e^{i\phi}.
\]

This form respects the threefold axis. A rotation by \(\alpha\) multiplies \(E_x+iE_y\) by \(e^{i\alpha}\) and \(|+1\rangle\langle-1|\) by \(e^{-2i\alpha}\). The two factors agree if \(e^{3i\alpha}=1\), which holds for \(\alpha=2\pi/3\). The overall sign depends on the chosen direction of \(x\) and does not affect the splitting.

Set \(A_\perp=0\) for the moment. Then \(m_I\) is conserved, and in the basis \(|+1,m_I\rangle,|-1,m_I\rangle\)

\[
H_{m_I}=D+k_\parallel E_z+Qm_I^2+
\begin{pmatrix}Am_I&-\Pi e^{i\phi}\\-\Pi e^{-i\phi}&-Am_I\end{pmatrix}.
\]

The last matrix is traceless with determinant \(-(A^2m_I^2+\Pi^2)\), so its eigenvalues are \(\pm\sqrt{A^2m_I^2+\Pi^2}\). The initial state \(|0,m_I\rangle\) has energy \(Qm_I^2\), which cancels in the transition frequency:

\[
\boxed{\nu_\pm=D+k_\parallel E_z\pm\sqrt{A^2m_I^2+\Pi^2}}
\]

For \(m_I=0\) the two states are degenerate before the field is applied, and any coupling splits them by \(2\Pi\). For \(m_I=\pm1\) the hyperfine interaction has already separated them by \(2|A|\). The field must then mix states of different energy:

\[
\sqrt{A^2+\Pi^2}=|A|+\frac{\Pi^2}{2|A|}+\dots\quad(\Pi\ll|A|).
\]

In the opposite limit the square root tends to \(\Pi\), and all three nuclear projections show the splitting \(2\Pi\).

## 3. What transverse hyperfine coupling changes

Since \(S_xI_x+S_yI_y=(S_+I_-+S_-I_+)/2\), this coupling conserves \(J=m_s+m_I\). The transverse electric term changes \(J\) by \(\pm2\). A degenerate pair can split linearly only if the perturbation has matrix elements within the pair. The cases, barring accidental degeneracies, are these:

- **\(J=\pm2\):** \(|+1,+1\rangle\) and \(|-1,-1\rangle\) differ by 4 in \(J\), so there is no linear splitting.
- **\(J=0\):** \(|+1,-1\rangle\) and \(|-1,+1\rangle\) both have \(J=0\). The electric term has no matrix element inside this sector, so there is no linear shift.
- **\(J=\pm1\):** the two members differ by 2, and a linear splitting is allowed. These are the states \(|\pm1,0\rangle\), with a small admixture of \(|0,\pm1\rangle\).

The \(J=0\) pair is slightly split even without a field. Its symmetric combination couples to \(|0,0\rangle\) with matrix element \(\sqrt2A_\perp\), because each component contributes \(A_\perp/\sqrt2\). The antisymmetric combination does not couple. Second-order perturbation theory gives the splitting \(2A_\perp^2/(D+Q-A)\).

The \(J=\pm1\) sector can be solved in closed form. For \(\sigma=\pm1\) define

\[
\begin{aligned}
|u_\sigma\rangle&=\left(e^{i\phi/2}|+1,0\rangle-\sigma e^{-i\phi/2}|-1,0\rangle\right)/\sqrt2,\\
|w_\sigma\rangle&=\left(e^{i\phi/2}|0,+1\rangle-\sigma e^{-i\phi/2}|0,-1\rangle\right)/\sqrt2 .
\end{aligned}
\]

Acting with the electric term on \(|u_\sigma\rangle\) gives \(\sigma\Pi|u_\sigma\rangle\). It gives zero on \(|w_\sigma\rangle\), since \(S_\pm^2|0\rangle=0\). The hyperfine term connects \(|\pm1,0\rangle\) to \(|0,\pm1\rangle\) with element \(\tfrac12\sqrt2\sqrt2A_\perp=A_\perp\), and so connects \(u_\sigma\) to \(w_\sigma\) alone. With \(E_z=0\), each \(\sigma\) has the matrix

\[
\begin{pmatrix}D+\sigma\Pi&A_\perp\\A_\perp&Q\end{pmatrix},
\]

whose upper eigenvalue is

\[
\lambda_\sigma=\frac{D+\sigma\Pi+Q}{2}+\sqrt{\left(\frac{D+\sigma\Pi-Q}{2}\right)^2+A_\perp^2}.
\]

An axial field replaces \(D\) by \(D+k_\parallel E_z\). Expanding for small \(A_\perp/(D-Q)\), the slope of \(\lambda_\sigma\) with respect to \(\sigma\Pi\) is \(1-A_\perp^2/(D-Q)^2\). The trace of the matrix has slope 1, so the lower eigenvalue takes the remainder. The \(m_s=0\) states with \(m_I=\pm1\) therefore also split linearly, but by a fraction \(A_\perp^2/(D-Q)^2\) of the main splitting. The statement about \(m_I=0\) accordingly refers to the \(m_s=\pm1\) levels.

Symmetry also permits an electric term \(k'_\perp[E_x(S_xS_z+S_zS_x)+E_y(S_yS_z+S_zS_y)]\). It changes \(J\) by \(\pm1\), which cannot connect the members of any pair above. It first acts at order \((k'_\perp E_\perp)^2/D\) and is omitted from \(H\). In a test with \(k'_\perp=k_\perp\) at \(10^4\) V/cm, it changed the \(m_I=0\) splitting by less than one part in a thousand.

For \(^{15}\)N, \(I=1/2\) and there is no \(m_I=0\) state. The total spin is half-integer and an electric field is even under time reversal, so every level remains at least doubly degenerate by Kramers' theorem.

## 4. Transition weights

Let a linearly polarized microwave field make an angle \(\beta\) with \(x\). Its spin operator is

\[
S_\beta=S_x\cos\beta+S_y\sin\beta=\frac{e^{-i\beta}S_++e^{i\beta}S_-}{2}.
\]

Thus \(\langle0|S_\beta|\pm1\rangle=e^{\pm i\beta}/\sqrt2\). For the two \(m_I=0\) lines, with \(A_\perp=0\),

\[
\begin{aligned}
|\langle0,0|S_\beta|u_\sigma\rangle|^2
&=\frac14\left|e^{i(\beta+\phi/2)}-\sigma e^{-i(\beta+\phi/2)}\right|^2\\
&=\frac{1-\sigma\cos(\phi+2\beta)}{2}.
\end{aligned}
\]

One centre can therefore show two unequal lines, or even a single one. In an isotropic charge environment \(\phi\) is uniform and independent of \(E_\perp\), so each line has mean weight \(1/2\).

The same mean applies to \(m_I=\pm1\). An eigenstate \(c_+|+1\rangle+c_-|-1\rangle\) has weight \(\tfrac12|c_+e^{i\beta}+c_-e^{-i\beta}|^2\). The squared terms give \(1/2\). The cross term carries a phase \(e^{\pm i\phi}\) from the off-diagonal matrix element and averages to zero.

## 5. Field distribution of random charges

Charges \(\pm e\) are placed independently with total number density \(n\), in equal numbers on average. The host has dielectric constant \(\varepsilon\). In Gaussian units a charge at distance \(r\) produces a field of magnitude \(q/r^2\), with \(q=e/\varepsilon\). The charges are static during a measurement.

Consider first a sphere of volume \(V\) around the centre. The number \(N\) of charges has a Poisson distribution with mean \(nV\). Let \(c(\mathbf r)\) be the average of \(e^{i\mathbf k\cdot\mathbf E}\) for one charge at \(\mathbf r\). Independence gives

\[
\begin{aligned}
\langle e^{i\mathbf k\cdot\mathbf E}\rangle
&=\sum_N e^{-nV}\frac{(nV)^N}{N!}\left[\frac1V\int_V c\,d^3r\right]^N\\
&=\exp\left[-n\int_V(1-c)\,d^3r\right].
\end{aligned}
\]

Averaging over the direction of \(\mathbf r\) gives \(c=\sin u/u\), with \(u=kq/r^2\). This function is even in the charge, so the signs drop out. The integral converges as \(V\to\infty\), because \(1-c\approx u^2/6\propto r^{-4}\).

Substitute \(r=(kq/u)^{1/2}\), for which \(r^2|dr|=\tfrac12(kq)^{3/2}u^{-5/2}du\):

\[
\int(1-c)\,d^3r=2\pi(kq)^{3/2}\int_0^\infty\frac{u-\sin u}{u^{7/2}}\,du .
\]

Three integrations by parts, each with vanishing boundary terms, give

\[
\begin{aligned}
\int_0^\infty\frac{u-\sin u}{u^{7/2}}du
&=\frac25\int_0^\infty\frac{1-\cos u}{u^{5/2}}du
=\frac4{15}\int_0^\infty\frac{\sin u}{u^{3/2}}du\\
&=\frac8{15}\int_0^\infty\frac{\cos u}{u^{1/2}}du
=\frac4{15}\sqrt{2\pi}.
\end{aligned}
\]

The last step uses \(\int_0^\infty u^{-1/2}\cos u\,du=\sqrt{\pi/2}\). Therefore

\[
\langle e^{i\mathbf k\cdot\mathbf E}\rangle=e^{-(E_0k)^{3/2}},\qquad
E_0=2\pi\left(\frac4{15}\right)^{2/3}\frac e\varepsilon n^{2/3}.
\]

This is the Holtsmark distribution. Its transverse part follows by taking \(\mathbf k\) in the \(xy\) plane. The two-dimensional inverse Fourier transform gives the density of the transverse vector as \((2\pi)^{-1}\int_0^\infty kJ_0(kE_\perp)e^{-(E_0k)^{3/2}}dk\). Multiplication by the circumference \(2\pi E_\perp\) gives the density of the magnitude. With \(x=E_\perp/E_0\) and \(k\) rescaled by \(E_0\),

\[
P(x)=x\,g(x),\qquad g(x)=\int_0^\infty kJ_0(kx)e^{-k^{3/2}}dk .
\]

From \(d[xJ_1(kx)]/dx=kxJ_0(kx)\), the cumulative probability is

\[
F(x)=x\int_0^\infty J_1(kx)e^{-k^{3/2}}dk .
\]

**Weak fields.** With \(t=k^{3/2}\),

\[
g(0)=\frac23\int_0^\infty t^{1/3}e^{-t}dt=\frac23\Gamma\left(\frac43\right)=0.5953 .
\]

Hence \(P\approx0.5953\,x\). Both transverse components must be small at once, and the available area in the field plane vanishes with the radius.

**Strong fields.** Here a single nearby charge dominates. At polar angle \(\theta\) its transverse field exceeds \(xE_0\) if \(r^2<q\sin\theta/(xE_0)\). The expected number of such charges is

\[
\frac n3\left(\frac q{xE_0}\right)^{3/2}2\pi\int_0^\pi\sin^{5/2}\theta\,d\theta .
\]

When this number is small, it equals the probability. Inserting \(E_0^{3/2}=(4/15)(2\pi)^{3/2}nq^{3/2}\) gives

\[
1-F(x)\to Tx^{-3/2},\quad
T=\frac{5}{4\sqrt{2\pi}}\frac{\sqrt\pi\,\Gamma(7/4)}{\Gamma(9/4)}=0.7170 .
\]

The density thus falls as \(x^{-5/2}\), and \(\langle x^2\rangle\) diverges. An rms field is not a usable width parameter for this model; the mode or the median is.

## 6. The lineshape

Let \(\delta=\nu-D\) and \(W=k_\perp E_0\). Neglect \(k_\parallel\) and \(A_\perp\), and let the three nuclear projections be equally populated.

For \(m_I=0\), \(|\delta|=\Pi\). The population factor \(1/3\) and the line weight \(1/2\) give \(P(|\delta|/W)/(6W)\).

For \(m_I=\pm1\), \(\Pi=\sqrt{\delta^2-A^2}\), and the Jacobian is \(d\Pi/d|\delta|=|\delta|/\Pi\). The two projections have total population \(2/3\), half of it on each side, so their contribution is

\[
\frac13\,\frac{P(\Pi/W)}W\,\frac{|\delta|}\Pi
=\frac{|\delta|}{3W^2}\,g\!\left(\frac\Pi W\right).
\]

The factor \(\Pi\) in \(P\) has cancelled the singular Jacobian. The complete lineshape, normalized to one, is

\[
\boxed{
\begin{aligned}
S(\delta)={}&\frac1{6W}P\!\left(\frac{|\delta|}W\right)\\
&+\theta(|\delta|-|A|)\frac{|\delta|}{3W^2}\,
g\!\left(\frac{\sqrt{\delta^2-A^2}}W\right)
\end{aligned}}
\]

At the centre \(S\approx g(0)|\delta|/(6W^2)\), a linear dip to zero. At \(|\delta|=|A|\) there is a step of height \(g(0)|A|/(3W^2)\).

For \(W\ll|A|\), put \(y=|\delta|-|A|\ll|A|\), so that \(\Pi^2\approx2|A|y\). The outer lines are then one-sided, extending away from the centre over a scale \(W^2/(2|A|)\), which is much narrower than \(W\). This shape and the step at \(|A|\) rely on neglecting \(k_\parallel\). The axial field shifts the lines symmetrically on the scale \(k_\parallel E_0\), so the neglect requires \(k_\parallel E_0\ll W^2/(2|A|)\), that is \(W\gg2|A|k_\parallel/k_\perp\). For \(k_\parallel=k_\perp/50\) and \(|A|=2\) MHz this bound is 80 kHz. With \(\varepsilon=6\), about 5 % of the outer-line weight then lies inside \(|A|\) at \(n=10^{17}\ \mathrm{cm^{-3}}\), 16 % at \(10^{16}\) and 35 % at \(10^{15}\), where the lines are no longer one-sided. For \(W\gg|A|\) and \(|\delta|\gg|A|\), the two terms become \(P/(6W)\) and \(P/(3W)\). Their sum \(P/(2W)\) no longer distinguishes the nuclear projections.

A homogeneous width is included by convolution with \(L(\delta)=(\Gamma/\pi)/(\delta^2+\Gamma^2)\), where \(\Gamma\) is the half width at half maximum. A static axial magnetic shift \(b\) is different: it changes the diagonal elements to \(\pm(Am_I+b)\), so the \(m_I=0\) lines move to \(\pm\sqrt{b^2+\Pi^2}\). Convolution does not describe this, and the central term of the formula requires \(|b|\ll\Pi\) for the fields that matter. The \(m_I=\pm1\) lines move to \(\pm\sqrt{(Am_I+b)^2+\Pi^2}\), so for \(\Pi,|b|\ll|A|\) each outer line splits into two, \(2|b|\) apart. The outer term therefore requires \(|b|\) to be small against the width of the outer lines, which for \(W\ll|A|\) is of order \(W^2/(2|A|)\) before broadening.

## 7. Numerical evaluation

The substitution \(k=u^2\) removes the fractional power:

\[
g(x)=2\int_0^\infty u^3J_0(u^2x)e^{-u^3}du .
\]

An upper limit \(u=3.5\) suffices for ordinary double precision, since \(e^{-u^3}\) is then about \(10^{-19}\). The number of quadrature nodes must resolve the phase \(u^2x\) at the largest \(x\) required. It is convenient to tabulate \(g\), not \(P\), because the outer lines need \(P/\Pi\) at small \(\Pi\). The frequency grid should have a cell boundary at \(|A|\), where \(S\) jumps, and cells much narrower than \(W^2/(2|A|)\).

## 8. Worked example

The following round model parameters are used: \(D=2900\), \(A=-2\), \(A_\perp=-3\) and \(Q=-5\) MHz; \(\varepsilon=6\); \(n=10^{17}\ \mathrm{cm^{-3}}\); \(\Gamma=50\) kHz.

**One centre.** At \(E_\perp=10^4\) V/cm, \(\Pi=17\times10^4\ \mathrm{Hz}=170\) kHz. The \(m_I=0\) splitting is 340 kHz, and it doubles to 680 kHz when the field doubles. The separation of the \(m_I=\pm1\) levels grows by

\[
2\left(\sqrt{2^2+0.17^2}-2\right)\ \mathrm{MHz}=14.4\ \mathrm{kHz}.
\]

Doubling the field raises this to 57.4 kHz, nearly four times as much. Diagonalization of the full Hamiltonian with \(A_\perp\) included gives the same 340 and 680 kHz, and 14.4 and 57.3 kHz for the growth of the separation between the centres of the two \(m_I=\pm1\) pairs. The \(J=0\) pair has a splitting of 6.2 kHz already at zero field, and the \(m_s=0\) splitting is about \(10^{-6}\) of the main one.

**Field scale.** With \(e=4.8032\times10^{-10}\) statC,

\[
E_0=2.6031\times\frac{4.8032\times10^{-10}}6\times(10^{17})^{2/3}
=44.9\ \mathrm{statV/cm}.
\]

This equals 13459 V/cm, and multiplication by \(k_\perp\) gives \(W=228.8\) kHz.

The density \(P\) has its maximum at \(x=1.148\), and its median is \(x=1.660\). The most probable \(m_I=0\) splitting is \(2\times1.148\,W=525\) kHz, and the median splitting is 760 kHz. At the median field the \(m_I=\pm1\) lines move outward by only 36 kHz. Since \(W\propto n^{2/3}\), a measured scale \(W\) can be inverted within this model:

\[
n=\left[\frac{\varepsilon W}{2.6031\,k_\perp e}\right]^{3/2},
\]

with \(k_\perp\) expressed per statV/cm.

**Nearby charges.** One charge in the transverse plane gives \(\Pi=|A|\) at the distance \(\sqrt{k_\perp e/(\varepsilon|A|)}=4.5\) nm. The probability that \(\Pi\) exceeds \(|A|\) is 0.030. The one-charge tail gives 0.028, which is close, although the two events are not nested. In direct sums over charges, one charge alone exceeds the threshold in about five of six configurations with \(\Pi>|A|\), so a single neighbour accounts for most of this probability.

**Broadened spectrum.** The step at \(|A|\) is \(0.5953\times2/(3\times0.2288^2)=7.6\ \mathrm{MHz^{-1}}\) before broadening. After broadening, \(S\) is 0.109 at the centre, 0.250 at 0.3 MHz, 0.041 at 1 MHz and 1.243 at 2 MHz, all in \(\mathrm{MHz^{-1}}\). The strong outer lines and the wide central doublet thus arise from the same fields.

The central maxima are 545 kHz apart (a search on a 1 kHz grid in \(\delta\) returns 544 kHz), somewhat more than the unbroadened 525 kHz. A density estimate from the peak separation should therefore use the convolved curve. The dip is filled to 43 % of the central peak height. Treating the outer lines as sharp, their Lorentzian wings contribute about \((2/3)\Gamma/(\pi A^2)=0.003\ \mathrm{MHz^{-1}}\) at \(\delta=0\). Most of the filling is therefore broadening of the central doublet itself.

## 9. Accuracy and limits

The field distribution was tested against 200000 sums over random charges, with the many weak charges outside a sphere replaced by a Gaussian field. The largest difference in \(F\) was 0.0023. For 60000 of these fields, the broadened lineshape was compared with diagonalization, including microwave matrix elements, at \(A_\perp=k_\parallel=0\). At detunings 50 kHz apart between \(-3\) and 3 MHz, the two agreed to 0.23 % of the largest value on this grid. For \(|\delta|\le1\) MHz the largest difference was 0.8 % of the central peak.

Restoring \(A_\perp\) shifts the central doublet. The final states \(|\pm1,0\rangle\) are raised by about \(A_\perp^2/D\). The initial state \(|0,0\rangle\) couples to two upper states and is lowered by about \(2A_\perp^2/D\). The frequency shift is \(3A_\perp^2/D=9.3\) kHz. After this shift is removed, \(A_\perp\) and \(k_\parallel=k_\perp/50\) together change the central region by about 0.2 % of its peak. The outer lines do not share this shift: at zero field three of their four components move by 3.1 kHz and one by 9.3 kHz. After the same 9.3 kHz is removed, the broadened outer lines still change by about 7 % of their peak, so kilohertz positions there require the full Hamiltonian.

These comparisons check the solution of the model, not its premises. The continuum field \(e/(\varepsilon r^2)\) fails for a charge within a few lattice spacings, which affects the extreme wings. Spatial correlations, such as a compensating charge bound near each centre, invalidate the Poisson average. Strain adds its own transverse coupling between \(|+1\rangle\) and \(|-1\rangle\), and charges that move during the measurement require a dynamical treatment. Most of the numerical results quoted here are collected in the output below.

## Calculated quantities

```
D, A, A_perp, Q = 2900, -2, -3, -5 MHz
k_perp = 17 Hz/(V/cm), k_par = 0.34 Hz/(V/cm)
E_perp = 10000 V/cm: m_I=0 splitting = 340.00 kHz
   growth of m_I=+-1 splitting = 14.41 kHz (formula 14.42 kHz)
E_perp = 20000 V/cm: m_I=0 splitting = 680.00 kHz
   growth of m_I=+-1 splitting = 57.34 kHz (formula 57.39 kHz)
m_s=0 splitting / m_I=0 splitting = 1.07e-06
field-independent splitting of one m_I=+-1 pair = 6.21 kHz
line weights, phi=0.7 rad, beta=0.4 rad: lower 0.535, upper 0.465
eps = 6, n = 1.0e+17 cm^-3, e = 4.8032e-10 statC
E0/[(e/eps) n^(2/3)] = 2.6031
E0 = 44.896 statV/cm = 13459 V/cm
W = k_perp*E0 = 228.8 kHz
g(0) = 0.5953, tail coefficient T = 0.7170
charge sums: 200000 samples, largest error of cumulative = 0.0023
most probable x = 1.1478, median x = 1.6603
most probable m_I=0 splitting = 525.3 kHz
median m_I=0 splitting = 759.8 kHz
median outward shift of m_I=+-1 line = 35.76 kHz
distance where one charge gives k_perp*E = |A|: 4.52 nm
probability of k_perp*E_perp > |A| = 0.0301 (one-charge tail 0.0277)
Lorentzian half width = 50 kHz
step of unbroadened S at |A| = 7.581 1/MHz
broadened S in 1/MHz: detuning (MHz), formula, diagonalization
  0.00  0.1091  0.1096
  0.10  0.1717  0.1714
  0.20  0.2375  0.2383
  0.30  0.2499  0.2488
  0.50  0.1733  0.1729
  1.00  0.0413  0.0411
  2.00  1.2430  1.2439
largest error / highest peak = 0.0023; centre, / central peak = 0.0076
separation of central peaks = 544 kHz
S(0)/S(central peak) = 0.433
common shift 3*A_perp^2/D = 9.31 kHz
change by A_perp and k_par after this shift = 0.0024 of central peak
```
